**Pair branching at fixed population: exact enumeration and a Hubbard-model run**

A small-weight walker s and a large-weight walker l, with W = w_s + w_l, are replaced by two walkers of weight W/2, of which n are copies of s. The represented state Σ w_i φ_i is conserved on average when E[n] = 2w_s/W. The program asserts this for the survivor rule (n = 0 or 2) and the minimum-variance rule (n = 0 or 1), by enumerating all outcomes of a six-walker sweep and all field and branching histories of two walkers over three steps. It also asserts the variance formulas, the bound on the number of branchings, and the lower bound on the effective fraction (Σw)²/(NΣw²). In 2000 runs of 50 walkers for the two-site Hubbard model, it asserts that total weight and mixed energy agree with exact matrix propagation within five standard errors. With the auxiliary fields drawn uniformly, as here, the output shows the relative standard deviation of the total weight falling from 1.92 without branching to about 0.29 with it. Always keeping the larger walker gives a total weight 29% too large and an energy of −1.353 t, against the exact −1.236 t.

## Check in Python

```python
# Pair branching at fixed population for auxiliary-field Monte Carlo.
# Result under test: a small-weight walker s and a large-weight walker l, with
# W = w_s + w_l, are replaced by two walkers of weight W/2, n of them copies of s.
# The represented state sum_i w_i |phi_i> is conserved on average if
# E[n] = 2 w_s / W. Rules compared:
#   survivor : n = 2 with probability w_s/W, otherwise n = 0
#   minimum  : n = 1 with probability 2 w_s/W, otherwise n = 0 (least variance)
#   greedy   : n = 0 always (biased, shown as a counterexample)
# Model: two-site Hubbard, one electron per spin; energies in units of hopping t.
# Walkers are products up x dn, scaled to unit overlap with the trial state.
import itertools
import numpy as np
from scipy.linalg import expm

hopping, U, tau = 1.0, 2.0, 0.05
gamma = np.arccosh(np.exp(tau * U / 2))
g = np.ones(2) / np.sqrt(2)                      # bonding orbital
K = -hopping * np.array([[0.0, 1.0], [1.0, 0.0]])
one = np.eye(2)
double_occupancy = np.diag([1.0, 0.0, 0.0, 1.0])
H = np.kron(K, one) + np.kron(one, K) + U * double_occupancy
half = expm(-tau * K / 2)
trial = np.kron(g, g)
half_pair = np.kron(half, half)
exact_step = half_pair @ expm(-tau * U * double_occupancy) @ half_pair
bra_energy = (trial @ H).reshape(2, 2)           # <T|H| as a 2 x 2 array


def propagate(w, up, dn, x):
    """One time step with auxiliary fields x = +-1 on each site."""
    up = ((up @ half) * np.exp(gamma * x - tau * U / 2)) @ half
    dn = ((dn @ half) * np.exp(-gamma * x - tau * U / 2)) @ half
    over_up, over_dn = up @ g, dn @ g
    return w * over_up * over_dn, up / over_up[..., None], dn / over_dn[..., None]


def local_energy(up, dn):
    return ((up @ bra_energy) * dn).sum(-1)


def copy_probabilities(ws, wl, rule):
    """Probabilities of n = 0, 1, 2 copies of the small-weight walker."""
    W = ws + wl
    zero = 0.0 * W
    if rule == "survivor":
        return np.array([wl / W, zero, ws / W])
    if rule == "minimum":
        return np.array([(wl - ws) / W, 2 * ws / W, zero])
    return np.array([zero + 1.0, zero, zero])


def replace_pair(w, states, rows, small, large, copies):
    """Apply a branching outcome in place, one pair in each listed row."""
    mean = (w[rows, small] + w[rows, large]) / 2
    w[rows, small] = mean
    w[rows, large] = mean
    source_small = np.where(copies == 0, large, small)
    source_large = np.where(copies == 2, small, large)
    for s in states:
        new_small, new_large = s[rows, source_small], s[rows, source_large]
        s[rows, small] = new_small
        s[rows, large] = new_large


def branch_all_outcomes(prob, w, states, ratio, rule):
    """Full sweep with every outcome kept, each with its probability."""
    log = []
    while True:
        k = np.arange(len(w))
        small, large = w.argmin(1), w.argmax(1)
        ws, wl = w[k, small], w[k, large]
        hit = wl > ratio * ws
        if not hit.any():
            return prob, w, states, log
        log.append((prob[hit], ws[hit], wl[hit],
                    states[0][k, small][hit], states[0][k, large][hit]))
        p = copy_probabilities(ws, wl, rule)
        p[:, ~hit] = np.array([[1.0], [0.0], [0.0]])
        new_prob, new_w, new_states = [], [], []
        for n in range(3):
            keep = p[n] > 0
            wn = w[keep].copy()
            sn = [s[keep].copy() for s in states]
            rows = np.flatnonzero(hit[keep])
            replace_pair(wn, sn, rows, small[keep][rows], large[keep][rows],
                         np.full(rows.size, n))
            new_prob.append(prob[keep] * p[n][keep])
            new_w.append(wn)
            new_states.append(sn)
        prob, w = np.concatenate(new_prob), np.concatenate(new_w)
        states = [np.concatenate(parts) for parts in zip(*new_states)]


def branch_random(w, states, ratio, rule, rng):
    """Full sweep with random outcomes; returns the number of branchings."""
    count, active = 0, np.arange(len(w))
    while active.size:
        sub = w[active]
        k = np.arange(active.size)
        small, large = sub.argmin(1), sub.argmax(1)
        ws, wl = sub[k, small], sub[k, large]
        hit = wl > ratio * ws
        active, small, large = active[hit], small[hit], large[hit]
        p = copy_probabilities(ws[hit], wl[hit], rule)
        u = rng.random(active.size)
        copies = (u >= p[0]).astype(int) + (u >= p[0] + p[1])
        replace_pair(w, states, active, small, large, copies)
        count += active.size
    return count


rng = np.random.default_rng(20)
unbiased_rules = ("survivor", "minimum")

# ---- one pair: mean and variance of the weight carried by the small walker ----
ws, wl = 0.2, 1.8
W = ws + wl
carried_by_n = np.arange(3) * W / 2
formula = {"survivor": ws * wl, "minimum": ws * (wl - ws) / 2}
print(f"pair weights: small {ws}, large {wl}")
pair_variance = {}
for rule in unbiased_rules:
    p = copy_probabilities(ws, wl, rule)
    mean = p @ carried_by_n
    pair_variance[rule] = p @ (carried_by_n - mean) ** 2
    assert abs(mean - ws) < 1e-14
    assert abs(pair_variance[rule] - formula[rule]) < 1e-14
    print(f"pair, {rule}: P(n=0,1,2) = {p[0]:.3f} {p[1]:.3f} {p[2]:.3f}, "
          f"mean {mean:.3f}, variance {pair_variance[rule]:.4f}")
pair_ratio = pair_variance["minimum"] / pair_variance["survivor"]
assert abs(pair_ratio - (1 - ws / wl) / 2) < 1e-13
print(f"pair variance ratio minimum/survivor: {pair_ratio:.4f}")
scan = []
for p2 in np.linspace(0, ws / W, 101):           # all unbiased choices of P(n)
    p1 = 2 * ws / W - 2 * p2
    p = np.array([1 - p1 - p2, p1, p2])
    scan.append(p @ (carried_by_n - ws) ** 2)
assert np.argmin(scan) == 0 and abs(scan[0] - pair_variance["minimum"]) < 1e-14

# ---- sweep over six walkers, all outcomes enumerated ----
start = np.array([0.05, 0.2, 0.5, 0.9, 1.35, 3.0])
f = np.array([2.0, -1.0, 0.5, 3.0, 1.0, -2.0])
r = 3.0
print("sweep, threshold r:", r)
print("sweep, weights before:", start)
print("sweep, observable f:", f)
for rule in unbiased_rules:
    prob, w, (label,), log = branch_all_outcomes(
        np.ones(1), start[None].copy(), [np.arange(6)[None]], r, rule)
    carried = np.array([prob @ (w * (label == i)).sum(1) for i in range(6)])
    assert abs(prob.sum() - 1) < 1e-13 and np.allclose(carried, start, atol=1e-13)
    assert np.allclose(w, w[0], atol=1e-14)       # weights are deterministic
    total = (w * f[label]).sum(1)
    variance = prob @ (total - prob @ total) ** 2
    predicted = 0.0
    for q, a, b, i, j in log:
        factor = a * b if rule == "survivor" else a * (b - a) / 2
        predicted += np.sum(q * factor * (f[i] - f[j]) ** 2)
    assert abs(variance - predicted) < 1e-11
    assert abs(prob @ total - start @ f) < 1e-12
    if rule == "survivor":
        print("sweep, weights after:", np.round(w[0], 4))
        print("sweep, number of branchings:", len(log))
    print(f"sweep, {rule}: mean carried weights", np.round(carried, 4))
    print(f"sweep, {rule}: mean of sum w f {prob @ total:.4f} "
          f"(before {start @ f:.4f}), variance {variance:.4f}")


def branching_bound(weights, ratio):
    v = weights.var() / weights.mean() ** 2
    return 2 * len(weights) * v / (1 - 1 / ratio) ** 2


print(f"sweep, upper bound on branchings: {branching_bound(start, r):.2f}")
for _ in range(400):
    trial_weights = rng.lognormal(0, rng.uniform(0.2, 2), rng.integers(2, 31))
    ratio = rng.uniform(1.2, 5)
    number = branch_random(trial_weights[None].copy(), [], ratio, "survivor", rng)
    assert number <= branching_bound(trial_weights, ratio) + 1e-12

# ---- field average of the step operator and of its doubled version ----
mean_step, mean_double = np.zeros((4, 4)), np.zeros((16, 16))
for x in itertools.product([-1, 1], repeat=2):
    x = np.array(x)
    b_up = half @ np.diag(np.exp(gamma * x - tau * U / 2)) @ half
    b_dn = half @ np.diag(np.exp(-gamma * x - tau * U / 2)) @ half
    B = np.kron(b_up, b_dn)
    mean_step += B / 4
    mean_double += np.kron(B, B) / 4
assert np.allclose(mean_step, exact_step, atol=1e-13)
trial_double = np.kron(trial, trial)


def second_moment(steps):
    return trial_double @ np.linalg.matrix_power(mean_double, steps) @ trial_double


# ---- every field and branching history of a tiny population ----
def enumerate_histories(w, up, dn, steps, ratio, rule):
    number = len(w)
    fields = np.array(list(itertools.product([-1, 1], repeat=2 * number)))
    fields = fields.reshape(-1, number, 2)
    F = len(fields)
    prob, w, up, dn, events = np.ones(1), w[None], up[None], dn[None], 0.0
    for _ in range(steps):
        x = np.tile(fields, (len(prob), 1, 1))
        prob = np.repeat(prob / F, F)
        w, up, dn = propagate(*(np.repeat(a, F, axis=0) for a in (w, up, dn)), x)
        prob, w, (up, dn), log = branch_all_outcomes(prob, w, [up, dn], ratio, rule)
        events += sum(entry[0].sum() for entry in log)
    return prob, w, up, dn, events


prob, w, up, dn, events = enumerate_histories(
    np.ones(1), g[None], g[None], 3, np.inf, "survivor")
assert abs(prob @ w[:, 0] ** 2 - second_moment(3)) < 1e-12

w0 = np.array([0.4, 1.6])
up0 = np.array([[1.2, 0.8], [0.6, 1.4]]) / np.sqrt(2)
dn0 = np.array([[0.7, 1.3], [1.1, 0.9]]) / np.sqrt(2)
small_steps, small_ratio = 3, 1.2
psi0 = np.einsum("n,ni,nj->ij", w0, up0, dn0).ravel()
psi_exact = np.linalg.matrix_power(exact_step, small_steps) @ psi0
print(f"Hubbard: t = {hopping}, U = {U} t, time step {tau} /t, gamma {gamma:.5f}")
print(f"enumeration: 2 walkers, weights {w0}, {small_steps} steps, r = {small_ratio}")
print("enumeration, exact state:", np.round(psi_exact, 6))
for rule in ("survivor", "minimum", "greedy"):
    prob, w, up, dn, events = enumerate_histories(
        w0, up0, dn0, small_steps, small_ratio, rule)
    pairs = (w[..., None, None] * up[..., :, None] * dn[..., None, :]).sum(1)
    psi = np.tensordot(prob, pairs, axes=1).ravel()
    error = np.linalg.norm(psi - psi_exact) / np.linalg.norm(psi_exact)
    print(f"enumeration, {rule}: histories {len(prob)}, mean branchings "
          f"{events:.3f}, relative state error {error:.1e}")
    if rule == "greedy":
        assert error > 1e-3
        continue
    assert error < 1e-12 and events > 0.5
    D = w.sum(1)
    A = (w * local_energy(up, dn)).sum(1)
    ratio_of_means, mean_of_ratios = (prob @ A) / (prob @ D), prob @ (A / D)
    exact_ratio = (trial @ H @ psi_exact) / (trial @ psi_exact)
    assert abs(ratio_of_means - exact_ratio) < 1e-11
    assert abs(mean_of_ratios - exact_ratio) > 1e-6
    print(f"enumeration, {rule}: E[A]/E[D] = {ratio_of_means:.6f} t, "
          f"E[A/D] = {mean_of_ratios:.6f} t")

# ---- independent random runs of a larger population ----
runs, N, steps = 2000, 50, 60
psi_n = np.linalg.matrix_power(exact_step, steps) @ trial
exact_weight = trial @ psi_n
exact_energy = (trial @ H @ psi_n) / exact_weight
unbranched_sd = np.sqrt((second_moment(steps) / exact_weight ** 2 - 1) / N)
ess_bound = 4 * r / (1 + r) ** 2
print(f"runs: {runs} runs, {N} walkers, {steps} steps, "
      f"imaginary time {steps * tau:.2f} /t, r = {r}")
print(f"exact ground-state energy: {np.linalg.eigvalsh(H)[0]:.6f} t")
print(f"exact mixed energy at this time step: {exact_energy:.6f} t")
print(f"exact total weight: {exact_weight:.5f}")
print(f"exact relative sd of total weight, no branching: {unbranched_sd:.3f}")
print(f"lower bound on effective fraction after a sweep: {ess_bound:.4f}")
for rule in ("none", "survivor", "minimum", "greedy"):
    w = np.full((runs, N), 1.0 / N)
    up, dn = np.tile(g, (runs, N, 1)), np.tile(g, (runs, N, 1))
    count = 0
    for _ in range(steps):
        x = 2 * rng.integers(0, 2, size=(runs, N, 2)) - 1
        w, up, dn = propagate(w, up, dn, x)
        if rule != "none":
            count += branch_random(w, [up, dn], r, rule, rng)
    D = w.sum(1)
    fraction = D ** 2 / (N * (w ** 2).sum(1))
    print(f"{rule}: effective fraction median {np.median(fraction):.4f}, "
          f"minimum {fraction.min():.4f}")
    if rule == "none":
        continue
    assert fraction.min() >= ess_bound - 1e-12
    A = (w * local_energy(up, dn)).sum(1)
    energy = A.mean() / D.mean()
    energy_error = np.std(A - energy * D) / D.mean() / np.sqrt(runs)
    weight_ratio = D.mean() / exact_weight
    weight_error = D.std() / exact_weight / np.sqrt(runs)
    deviation2 = (D / D.mean() - 1) ** 2
    sd = np.sqrt(deviation2.mean())
    sd_error = deviation2.std() / np.sqrt(runs) / (2 * sd)
    print(f"{rule}: branchings per run and step {count / runs / steps:.3f}")
    print(f"{rule}: total weight / exact {weight_ratio:.4f} +- {weight_error:.4f}")
    print(f"{rule}: energy {energy:.4f} +- {energy_error:.4f} t")
    print(f"{rule}: relative sd of total weight {sd:.4f} +- {sd_error:.4f}")
    if rule in unbiased_rules:
        assert abs(weight_ratio - 1) < 5 * weight_error and weight_error < 0.05
        assert abs(energy - exact_energy) < 5 * energy_error and energy_error < 0.03
        assert sd + 5 * sd_error < unbranched_sd

print("verified")
```

Output:

```
pair weights: small 0.2, large 1.8
pair, survivor: P(n=0,1,2) = 0.900 0.000 0.100, mean 0.200, variance 0.3600
pair, minimum: P(n=0,1,2) = 0.800 0.200 0.000, mean 0.200, variance 0.1600
pair variance ratio minimum/survivor: 0.4444
sweep, threshold r: 3.0
sweep, weights before: [0.05 0.2  0.5  0.9  1.35 3.  ]
sweep, observable f: [ 2.  -1.   0.5  3.   1.  -2. ]
sweep, weights after: [0.8625 0.8625 1.0125 0.9    1.35   1.0125]
sweep, number of branchings: 3
sweep, survivor: mean carried weights [0.05 0.2  0.5  0.9  1.35 3.  ]
sweep, survivor: mean of sum w f -1.8000 (before -1.8000), variance 7.4606
sweep, minimum: mean carried weights [0.05 0.2  0.5  0.9  1.35 3.  ]
sweep, minimum: mean of sum w f -1.8000 (before -1.8000), variance 2.9488
sweep, upper bound on branchings: 26.66
Hubbard: t = 1.0, U = 2.0 t, time step 0.05 /t, gamma 0.31887
enumeration: 2 walkers, weights [0.4 1.6], 3 steps, r = 1.2
enumeration, exact state: [0.826319 1.038453 1.638453 1.211545]
enumeration, survivor: histories 14944, mean branchings 1.688, relative state error 5.7e-15
enumeration, survivor: E[A]/E[D] = -1.135541 t, E[A/D] = -1.116561 t
enumeration, minimum: histories 15534, mean branchings 1.711, relative state error 4.8e-15
enumeration, minimum: E[A]/E[D] = -1.135541 t, E[A/D] = -1.116417 t
enumeration, greedy: histories 4096, mean branchings 1.719, relative state error 2.4e-01
runs: 2000 runs, 50 walkers, 60 steps, imaginary time 3.00 /t, r = 3.0
exact ground-state energy: -1.236068 t
exact mixed energy at this time step: -1.235540 t
exact total weight: 38.72335
exact relative sd of total weight, no branching: 1.922
lower bound on effective fraction after a sweep: 0.7500
none: effective fraction median 0.2227, minimum 0.0219
survivor: effective fraction median 0.9274, minimum 0.8896
survivor: branchings per run and step 2.230
survivor: total weight / exact 0.9992 +- 0.0066
survivor: energy -1.2355 +- 0.0011 t
survivor: relative sd of total weight 0.2942 +- 0.0074
minimum: effective fraction median 0.9272, minimum 0.8906
minimum: branchings per run and step 2.232
minimum: total weight / exact 0.9934 +- 0.0063
minimum: energy -1.2365 +- 0.0010 t
minimum: relative sd of total weight 0.2833 +- 0.0059
greedy: effective fraction median 0.9226, minimum 0.8751
greedy: branchings per run and step 3.080
greedy: total weight / exact 1.2865 +- 0.0106
greedy: energy -1.3533 +- 0.0014 t
greedy: relative sd of total weight 0.3669 +- 0.0086
verified
```
